# Choosing Branches per Decade for Power-Law Dielectric Relaxation: test program

```python
"""
Result under test: a power-law relaxation current i(t) = A*V0*t**(-n) is
reproduced by parallel series-RC branches with N time constants per decade,
    1/R_k = A*h*tau_k**(-n)/Gamma(n),  C_k = tau_k/R_k,  h = ln(10)/N,
with a relative ripple periodic in ln(t), of fundamental amplitude
    rho = 2*|Gamma(n + i*w)|/Gamma(n),  w = 2*pi/h.
Symbols: A current prefactor per volt, n decay exponent, tau_k branch time
constant, V0 applied voltage, C_CELL capacitance without relaxation.
SI units inside; printed units are stated on each line.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import gamma, loggamma

# Round model inputs
n = 0.9
C_CELL, V0 = 10e-15, 0.5
BETA, T_REF = 0.002, 1e-6      # relaxation charge fraction per e-fold at T_REF
A = BETA * C_CELL * T_REF**(n - 1)
TAU0 = 1e-9
T_RISE, T_WRITE, T_HOLD = 1e-9, 1e-8, 0.064
THICK, EPS_R = 5e-9, 40.0


def log_frequency(N):
    return 2 * np.pi * N / np.log(10)


def ripple_amplitude(N, exponent=n):
    z = exponent + 1j * log_frequency(N)
    return 2 * np.exp(loggamma(z).real) / gamma(exponent)


def build(N, tau_low, tau_high, offset=0.0):
    """Branches plus a resistor for slow and a capacitor for fast omissions."""
    first = np.ceil(N * np.log10(tau_low / TAU0) - offset)
    last = np.floor(N * np.log10(tau_high / TAU0) - offset)
    tau = TAU0 * 10**((np.arange(first, last + 1) + offset) / N)
    g = A * np.log(10) / N * tau**(-n) / gamma(n)
    c = g * tau
    r = 10**(1 / N)
    g_slow = g[-1] * r**(-n) / (1 - r**(-n))
    c_fast = c[0] * r**(n - 1) / (1 - r**(n - 1))
    return tau, g, c, g_slow, c_fast


def simulate(times, volts, net):
    """Relaxation current at the end of each piecewise-linear segment.
    The pure capacitive current C*dV/dt is not included."""
    tau, g, c, g_slow, c_fast = net
    w = np.zeros_like(tau)
    current = [0.0]
    for j in range(1, len(times)):
        dt = times[j] - times[j - 1]
        slope = (volts[j] - volts[j - 1]) / dt
        w = w * np.exp(-dt / tau) - slope * tau * np.expm1(-dt / tau)
        current.append(g @ w + g_slow * volts[j])
    return np.array(current)


def measure_ripple(N):
    """Simulated current divided by the ideal response to the same ramp."""
    net = build(N, 5e-10, 2e3)
    t = np.logspace(-7, -1, 1200, endpoint=False)
    times = np.concatenate(([0.0, T_RISE], t))
    volts = np.full(len(times), V0)
    volts[0] = 0.0
    current = simulate(times, volts, net)[2:]
    ideal = -A * V0 / T_RISE * t**(1 - n) / (1 - n) \
        * np.expm1((1 - n) * np.log1p(-T_RISE / t))
    ratio = current / ideal
    wave = np.exp(-1j * log_frequency(N) * np.log(t))
    return t, ratio, 2 * abs(np.mean(ratio * wave)), np.ptp(ratio) / 2


# Exact ripple series against the explicit branch sum, several exponents
for exponent in (0.4, 0.9, 1.3):
    for N in (0.6, 1.0, 2.0):
        h = np.log(10) / N
        tau = 10**(np.arange(-int(6 * N), int(80 * N)) / N)
        for t in (0.7, 3.7, 19.0):
            direct = h * np.sum(tau**(-exponent) * np.exp(-t / tau))
            direct *= t**exponent / gamma(exponent)
            m = np.arange(1, 21)
            lg = loggamma(exponent + 1j * m * log_frequency(N))
            phase = m * log_frequency(N) * np.log(t) - lg.imag
            series = 1 + np.sum(2 * np.exp(lg.real) * np.cos(phase)) \
                / gamma(exponent)
            assert abs(direct - series) < 1e-10

# Time-stepping rule against a general stiff integrator, for a voltage pulse
net = build(1, 5e-10, 2e-6)
pulse_t = np.array([0.0, 1e-9, 5e-8, 5.1e-8, 2e-7])
pulse_v = np.array([0.0, V0, V0, 0.0, 0.0])
stepped = simulate(pulse_t, pulse_v, net)
v = np.zeros_like(net[0])
for j in range(1, len(pulse_t)):
    ta, tb, va, vb = pulse_t[j-1], pulse_t[j], pulse_v[j-1], pulse_v[j]
    sol = solve_ivp(
        lambda t, y: (va + (vb - va) * (t - ta) / (tb - ta) - y) / net[0],
        (ta, tb), v, method="Radau", rtol=1e-9, atol=1e-12,
        jac=np.diag(-1 / net[0]))
    assert sol.success
    v = sol.y[:, -1]
    reference = net[1] @ (vb - v) + net[3] * vb
    assert abs(stepped[j] / reference - 1) < 1e-5

print(f"exponent n = {n}, cell {C_CELL*1e15:.0f} fF, step {V0} V")
print(f"relaxation fraction per e-fold at 1 us = {100*BETA:.1f} %")
print(f"prefactor A = {A:.4e} F s^(n-1)")
print("ripple: N/decade, measured %, formula %, half peak-to-peak %")
measured = {}
for N in (1.0, 1.5, 2.0, 3.0):
    t, ratio, amp, half_range = measure_ripple(N)
    measured[N] = amp
    formula = ripple_amplitude(N)
    assert abs(amp / formula - 1) < 0.01
    print(f"  {N:.1f}  {100*amp:.5f}  {100*formula:.5f}  {100*half_range:.5f}")
    if N == 2.0:
        slope_error = np.max(np.abs(np.gradient(np.log(ratio), np.log(t))))
slope_formula = log_frequency(2) * ripple_amplitude(2)
assert abs(slope_error / slope_formula - 1) < 0.02
print(f"exponent error, N=2: simulated {slope_error:.5f}, "
      f"formula {slope_formula:.5f}")

# Large-frequency law against simulated amplitudes
for N in (2.0, 3.0):
    w = log_frequency(N)
    asymptotic = 2 * np.sqrt(2 * np.pi) * w**(n - 0.5) \
        * np.exp(-np.pi**2 * N / np.log(10)) / gamma(n)
    assert abs(asymptotic / measured[N] - 1) < 0.02
    print(f"asymptotic ripple, N={N:.0f}: {100*asymptotic:.5f} %")
print(f"exponential gain per extra branch/decade = "
      f"{np.exp(np.pi**2/np.log(10)):.2f}")
print(f"measured ripple ratio N=2 to N=3 = {measured[2.0]/measured[3.0]:.2f}")
N_design = brentq(lambda N: np.log(ripple_amplitude(N) / 0.01), 0.5, 5)
design_ripple = measure_ripple(N_design)[3]
assert abs(design_ripple / 0.01 - 1) < 0.03
print(f"N for 1 % ripple = {N_design:.3f}/decade, "
      f"spacing ratio {10**(1/N_design):.3f}")
print(f"simulated half peak-to-peak there = {100*design_ripple:.4f} %")

# End errors of a compact ladder after an ideal voltage step, from explicit
# sums over omitted branches
compact = build(2, 5e-10, 2.0)
tau, g, c, g_slow, c_fast = compact
wide = build(2, 1e-130, 1e30)
slow = wide[0] > 1.01 * tau[-1]
fast = wide[0] < 0.99 * tau[0]
r, h = np.sqrt(10), np.log(10) / 2
t_end = 0.1
missing = np.sum(wide[1][slow] * np.exp(-t_end / wide[0][slow]))
error_bare = missing / (A * t_end**(-n))
error_resistor = (g_slow - missing) / (A * t_end**(-n))
x = t_end / (tau[-1] * r)
bound_bare = h * x**n / gamma(n) / (1 - r**(-n))
bound_resistor = h * x**(n + 1) / gamma(n) / (1 - r**(-n - 1))
assert 0 < error_bare <= bound_bare
assert 0 < error_resistor <= bound_resistor
assert abs(np.sum(wide[2][fast]) / c_fast - 1) < 1e-9
t_early = 3e-9
x = t_early * r / tau[0]
left = np.sum(wide[1][fast] * np.exp(-t_early / wide[0][fast]))
left /= A * t_early**(-n)
q = r**n * np.exp(-x * (r - 1))
bound_fast = h * x**n * np.exp(-x) / gamma(n) / (1 - q)
assert q < 1 and 0.9 * bound_fast < left <= bound_fast * (1 + 1e-6)
print(f"compact ladder N=2: {len(tau)} branches; tau s, R Gohm, C aF")
for j in (0, 6, 12, 18):
    print(f"  {tau[j]:.3e}  {1e-9/g[j]:.4e}  {1e18*c[j]:.3f}")
print(f"slow-end resistor = {1e-9/g_slow:.4e} Gohm")
print(f"fast-end capacitor = {1e18*c_fast:.2f} aF")
print(f"slow-end error at 0.1 s, no resistor = {100*error_bare:.3f} % "
      f"(bound {100*bound_bare:.3f})")
print(f"same with resistor = {100*error_resistor:.4f} % "
      f"(bound {100*bound_resistor:.4f})")
print(f"fast-end error at 3 ns = {100*left:.4f} % "
      f"(bound {100*bound_fast:.4f})")


def floating_loss(net):
    """Fractional voltage loss after writing and isolating the node."""
    tau, g, c, g_slow, c_fast = net
    cap = np.concatenate(([C_CELL + c_fast], c))
    lap = np.diag(np.concatenate(([g.sum() + g_slow], g)))
    lap[0, 1:] = lap[1:, 0] = -g
    root = np.sqrt(cap)
    rates, modes = np.linalg.eigh(lap / np.outer(root, root))
    start = root * np.concatenate(([1.0], -np.expm1(-T_WRITE / tau)))
    decay = np.exp(-np.maximum(rates, 0) * T_HOLD)
    return 1 - (modes @ (decay * (modes.T @ start)))[0] / root[0]


def memory_loss(points=600):
    """Same loss from the power-law memory integral, without branches."""
    t = np.concatenate(([0.0], np.geomspace(1e-11, T_HOLD, points)))
    charge = lambda s: A * s**(1 - n) / (1 - n)
    area = lambda s: A * s**(2 - n) / ((1 - n) * (2 - n))
    step = np.diff(t)
    slope = np.zeros(points)
    loss = 0.0
    for i in range(1, points + 1):
        past = area(t[i] - t[:i-1]) - area(t[i] - t[1:i])
        rhs = charge(T_WRITE + t[i]) - charge(T_WRITE)
        rhs -= C_CELL * loss + past @ slope[:i-1]
        slope[i-1] = rhs / (C_CELL * step[i-1] + area(step[i-1]))
        loss += slope[i-1] * step[i-1]
    return loss


exact_loss = memory_loss()
ladder_loss = floating_loss(build(3, 5e-10, 2e3))
assert abs(ladder_loss / exact_loss - 1) < 2e-4
losses = [floating_loss(build(1, 5e-10, 2e3, k / 24)) for k in range(24)]
spread = np.ptp(losses) / 2
power = 1 - n + 1j * log_frequency(1)
spread_formula = ripple_amplitude(1) * A / C_CELL / abs(power) \
    * abs((T_WRITE + T_HOLD)**power - T_WRITE**power)
assert abs(spread / spread_formula - 1) < 0.12  # node droop is neglected
compact_loss = floating_loss(compact)
print(f"loss in 64 ms, memory integral = {1e3*V0*exact_loss:.4f} mV")
print(f"same, ladder N=3 = {1e3*V0*ladder_loss:.4f} mV")
print(f"same, compact ladder N=2 = {1e3*V0*compact_loss:.4f} mV")
print(f"N=1 loss variation with ladder position = +-{1e3*V0*spread:.4f} mV")
print(f"constant-voltage formula for it = {1e3*V0*spread_formula:.4f} mV")
print(f"N=1 variation relative to loss = {100*spread/exact_loss:.3f} %")

# Sizes of neglected effects, with round assumed inputs
area_cell = C_CELL * THICK / (const.epsilon_0 * EPS_R)
relax_end = A * V0 * T_HOLD**(-n)
leak_density = 1e-7 * 1e4
leak = leak_density * area_cell
crossing = brentq(lambda u: np.log(A * V0 / leak) - n * u, -20, 20)
print(f"film {THICK*1e9:.0f} nm, permittivity {EPS_R:.0f}, "
      f"area {area_cell*1e12:.4f} um2")
print(f"relaxation current at 64 ms, constant voltage = {relax_end*1e15:.4f} fA")
print(f"leakage at assumed 1e-7 A/cm2 = {leak*1e15:.4f} fA")
print(f"at constant voltage, leakage equals relaxation at {np.exp(crossing):.3f} s")
print(f"leakage voltage loss in 64 ms = {1e3*leak*T_HOLD/C_CELL:.3f} mV")


def tunnel_density(barrier, mass=0.3):
    """Zero-temperature WKB current, trapezoidal barrier, energies in eV."""
    k = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar

    def integrand(depth):
        top, low = barrier + depth, barrier + depth - V0
        action = 2 * k * THICK * 2 / 3 * (top**1.5 - low**1.5) / V0
        return min(V0, depth) * np.exp(-action)
    total = quad(integrand, 0, 2, points=[V0], epsabs=0, epsrel=1e-8)[0]
    return 4 * np.pi * const.m_e * const.e**3 / const.h**3 * total


for barrier in (2.0, 1.5):
    print(f"tunnelling, {barrier} eV barrier, mass 0.3: "
          f"{tunnel_density(barrier)*area_cell*1e15:.2e} fA")
field = V0 / THICK * 1e-8
print(f"field = {field:.2f} MV/cm; assumed breakdown 4 MV/cm, "
      f"margin {4/field:.1f}x")
print(f"access time, assumed 10 kohm = {1e4*C_CELL*1e9:.2f} ns")
print(f"capacitance change, assumed 5000 ppm/V2 = {100*5e-3*V0**2:.3f} %")
k_ev = const.k / const.e
scale = np.exp(0.3 / k_ev * (1 / 358 - 1 / 300))
tau, g, c, g_slow, c_fast = build(3, 5e-10, 2e3)
t = 1e-4
hot = np.sum(c / (scale * tau) * np.exp(-t / (scale * tau))) + g_slow / scale
hot_ratio = hot / (A * t**(-n))
assert abs(hot_ratio / scale**(n - 1) - 1) < 2e-4
print(f"300 to 358 K, assumed 0.3 eV: time constants x {scale:.4f}")
print(f"  relaxation current at constant voltage x {hot_ratio:.4f}")
print(f"simulator shunt, assumed 1e-12 S: {1e-12*V0*1e15:.0f} fA")
print("every check passed")
```

It prints:

```
exponent n = 0.9, cell 10 fF, step 0.5 V
relaxation fraction per e-fold at 1 us = 0.2 %
prefactor A = 7.9621e-17 F s^(n-1)
ripple: N/decade, measured %, formula %, half peak-to-peak %
  1.0  9.63393  9.63384  9.63405
  1.5  1.32946  1.32946  1.32946
  2.0  0.17494  0.17497  0.17492
  3.0  0.00283  0.00283  0.00283
exponent error, N=2: simulated 0.00957, formula 0.00955
asymptotic ripple, N=2: 0.17500 %
asymptotic ripple, N=3: 0.00283 %
exponential gain per extra branch/decade = 72.70
measured ripple ratio N=2 to N=3 = 61.79
N for 1 % ripple = 1.571/decade, spacing ratio 4.332
simulated half peak-to-peak there = 1.0000 %
compact ladder N=2: 19 branches; tau s, R Gohm, C aF
  1.000e-09  9.2600e-02  10.799
  1.000e-06  4.6410e+01  21.547
  1.000e-03  2.3260e+04  42.992
  1.000e+00  1.1658e+07  85.781
slow-end resistor = 2.1198e+07 Gohm
fast-end capacitor = 88.50 aF
slow-end error at 0.1 s, no resistor = 7.290 % (bound 7.459)
same with resistor = 0.1689 % (bound 0.1714)
fast-end error at 3 ns = 0.0619 % (bound 0.0619)
loss in 64 ms, memory integral = 22.5903 mV
same, ladder N=3 = 22.5903 mV
same, compact ladder N=2 = 22.5906 mV
N=1 loss variation with ladder position = +-0.0919 mV
constant-voltage formula for it = 0.1012 mV
N=1 variation relative to loss = 0.407 %
film 5 nm, permittivity 40, area 0.1412 um2
relaxation current at 64 ms, constant voltage = 0.4725 fA
leakage at assumed 1e-7 A/cm2 = 0.1412 fA
at constant voltage, leakage equals relaxation at 0.245 s
leakage voltage loss in 64 ms = 0.904 mV
tunnelling, 2.0 eV barrier, mass 0.3: 1.69e-02 fA
tunnelling, 1.5 eV barrier, mass 0.3: 3.93e+00 fA
field = 1.00 MV/cm; assumed breakdown 4 MV/cm, margin 4.0x
access time, assumed 10 kohm = 0.10 ns
capacitance change, assumed 5000 ppm/V2 = 0.125 %
300 to 358 K, assumed 0.3 eV: time constants x 0.1526
  relaxation current at constant voltage x 1.2069
simulator shunt, assumed 1e-12 S: 500 fA
every check passed
```
